# Chern Numbers and Fermi Arcs of Spin-One and Spin-Three-Halves Nodes: test program

```python
"""Multifold nodes H = hbar*v k.S: Chern numbers and surface Fermi arcs.

Result under test, with A = i<u|grad u>, F = curl A and outward normals:
  band m (energy hbar*v*|k|*m) has F = -m k/|k|^3 and Chern number -2m;
  a gap with g bands below it has charge g(2s+1-g); if the gap stays open
  in projection all along a loop around the projected node, this is the net
  number of modes of one surface that cross the gap along the loop.
Symbols: s spin, m spin projection along k, g number of bands below a gap,
  a lattice constant, t = hbar*v/a, q = k*a measured from the node.
Lattice model: H = t d(q).S, with a second node at q = (0, 0, pi).
The slab is finite along y; the loop lies in the (qx, qz) plane.
"""
import numpy as np
from scipy import constants as const

HBAR_V = 1.2       # eV angstrom
LATTICE = 4.0      # angstrom
K_LOOP = 0.2       # 1/angstrom
HOP = HBAR_V / LATTICE
RADIUS = K_LOOP * LATTICE
LAYERS, N_FOURIER, N_ANGLE = 24, 64, 300


def spin_matrices(two_s):
    s = two_s / 2
    m = s - np.arange(two_s + 1)
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j,
                     np.diag(m)], dtype=complex)


def dot_spin(vector, spin):
    return np.einsum('...i,iab->...ab', vector, spin)


def lattice_vector(qx, qy, qz):
    qx, qy, qz = np.broadcast_arrays(qx, qy, qz)
    return np.stack([np.sin(qx), np.sin(qy),
                     np.sin(qz) + 2 - np.cos(qx) - np.cos(qy)], axis=-1)


def plaquette_flux(states, first, last, wrap):
    """Berry flux of bands first..last-1 through each cell of a 2D grid."""
    v00 = states[..., first:last]
    v10 = np.roll(v00, -1, axis=0)
    v01 = np.roll(v00, -1, axis=1)
    v11 = np.roll(v10, -1, axis=1)

    def link(left, right):
        return np.linalg.det(left.conj().swapaxes(-1, -2) @ right)

    loop = link(v00, v10) * link(v10, v11) * link(v11, v01) * link(v01, v00)
    flux = -np.angle(loop)
    return flux if wrap else flux[:-1]


def curvature_from_loops(k, spin, band, side=1e-4):
    """Curvature vector from overlap phases around three small squares."""
    result = np.zeros(3)
    for axis in range(3):
        e1, e2 = np.eye(3)[(axis + 1) % 3], np.eye(3)[(axis + 2) % 3]
        corners = np.array([[k + side * ((i - 0.5) * e1 + (j - 0.5) * e2)
                             for j in range(2)] for i in range(2)])
        states = np.linalg.eigh(dot_spin(corners, spin))[1]
        flux = plaquette_flux(states, band, band + 1, False)[0, 0]
        result[axis] = flux / side**2
    return result


def surface_flow(spin, energies, flatten):
    """Signed crossings of each energy by modes of the upper surface.

    The weight of all states below an energy in the upper half of the slab
    jumps by one whenever an upper-surface mode crosses that energy.
    """
    dim = spin.shape[1]
    step = 2 * np.pi / N_ANGLE
    angles = (np.arange(N_ANGLE) + 0.37) * step
    qy = 2 * np.pi * np.arange(N_FOURIER) / N_FOURIER
    layer = np.arange(LAYERS)
    distance = (layer[:, None] - layer[None, :]) % N_FOURIER
    weight = np.zeros((N_ANGLE, len(energies)))
    for n, angle in enumerate(angles):
        d = lattice_vector(RADIUS * np.sin(angle), qy,
                           RADIUS * np.cos(angle))
        if flatten:
            d = d / np.linalg.norm(d, axis=1)[:, None]
        else:
            d = HOP * d
        hopping = np.fft.ifft(d, axis=0)[distance]
        h = np.einsum('xyi,iab->xayb', hopping, spin)
        levels, modes = np.linalg.eigh(h.reshape(LAYERS * dim, -1))
        upper = np.sum(np.abs(modes[LAYERS * dim // 2:])**2, axis=0)
        weight[n] = [upper[levels < e].sum() for e in energies]
    change = np.roll(weight, -1, axis=0) - weight
    jumps = np.rint(change).astype(int)
    # Away from jumps the weight must vary smoothly, or counting is unsafe.
    assert np.max(np.abs(change - jumps)) < 0.25
    return jumps, np.degrees(angles + step / 2) % 360


hartree_ev = const.physical_constants['Hartree energy in eV'][0]
bohr_angstrom = const.physical_constants['Bohr radius'][0] * 1e10
print(f"hbar*v = {HBAR_V:.2f} eV angstrom")
print(f"hbar*v converted = {HBAR_V / hartree_ev / bohr_angstrom:.5f}"
      " hartree bohr")
print(f"lattice constant a = {LATTICE:.1f} angstrom")
print(f"hopping t = {HOP:.2f} eV")
print(f"loop radius = {K_LOOP:.2f} 1/angstrom")
print(f"slab thickness = {LAYERS} layers; loop points = {N_ANGLE}")

# Grids: sphere around a node, and torus above the surface loop.
polar = np.linspace(0, np.pi, 61)[:, None]
azimuth = 2 * np.pi * np.arange(80)[None, :] / 80
sphere = np.stack(np.broadcast_arrays(np.sin(polar) * np.cos(azimuth),
                                      np.sin(polar) * np.sin(azimuth),
                                      np.cos(polar)), axis=-1)
loop_angle = 2 * np.pi * np.arange(80)[:, None] / 80
normal_q = 2 * np.pi * np.arange(80)[None, :] / 80
torus = lattice_vector(RADIUS * np.sin(loop_angle), normal_q,
                       RADIUS * np.cos(loop_angle))
partner = lattice_vector(0.5 * sphere[..., 0], 0.5 * sphere[..., 1],
                         np.pi + 0.5 * sphere[..., 2])

# The ordinary Weyl node fixes the sign that one unit of charge produces.
weyl_jumps, _ = surface_flow(spin_matrices(1), [0.0], True)
unit_flow = int(weyl_jumps.sum())
assert abs(unit_flow) == 1
print(f"spin 1/2: net surface modes = {abs(unit_flow)}")

k_test = K_LOOP * np.array([1.0, 2.0, 2.0]) / 3
for two_s in (2, 3):
    name = f"spin {two_s}/2" if two_s % 2 else f"spin {two_s // 2}"
    s, dim = two_s / 2, two_s + 1
    spin = spin_matrices(two_s)
    for i in range(3):
        j, l = (i + 1) % 3, (i + 2) % 3
        assert np.allclose(spin[j] @ spin[l] - spin[l] @ spin[j],
                           1j * spin[i])
    projections = -s + np.arange(dim)

    levels = np.linalg.eigvalsh(HBAR_V * dot_spin(k_test, spin))
    assert np.allclose(levels, HBAR_V * K_LOOP * projections)
    print(f"{name}: energies on loop-radius sphere = "
          + ", ".join(f"{e + 0.0:.2f}" for e in np.round(levels, 10))
          + " eV")

    radial = []
    for band, m in enumerate(projections):
        measured = curvature_from_loops(k_test, spin, band)
        assert np.allclose(measured, -m * k_test / K_LOOP**3, atol=1e-3)
        radial.append(round(float(measured @ k_test / K_LOOP), 3) + 0.0)
    print(f"{name}: radial curvature, lowest band first = "
          + ", ".join(f"{x:.2f}" for x in radial) + " angstrom^2")

    def band_charges(field):
        states = np.linalg.eigh(dot_spin(field, spin))[1]
        raw = np.array([plaquette_flux(states, b, b + 1, False).sum()
                        for b in range(dim)]) / (2 * np.pi)
        assert np.allclose(raw, np.rint(raw), atol=1e-6)
        return np.rint(raw).astype(int)

    chern = band_charges(sphere)
    opposite = band_charges(partner)
    assert np.array_equal(chern, np.rint(-2 * projections).astype(int))
    assert np.array_equal(opposite, -chern)
    print(f"{name}: Chern numbers, lowest band first = {chern.tolist()}")
    print(f"{name}: Chern numbers at partner node = {opposite.tolist()}")

    bulk, states = np.linalg.eigh(HOP * dot_spin(torus, spin))
    charges = []
    for g in range(1, dim):
        raw = plaquette_flux(states, 0, g, True).sum() / (2 * np.pi)
        assert abs(raw - g * (dim - g)) < 1e-6
        charges.append(int(np.rint(raw)))
    print(f"{name}: gap charges on torus, lowest gap first = {charges}")

    middles = [-s + g - 0.5 for g in range(1, dim)]
    jumps, _ = surface_flow(spin, middles, True)
    net = (jumps.sum(axis=0) * unit_flow).tolist()
    assert net == charges
    print(f"{name}: net surface modes, flattened bands = {net}")
    print(f"{name}: all crossings, flattened bands = "
          f"{np.abs(jumps).sum(axis=0).tolist()}")

    # Original bands, only where one energy is free of bulk states.
    cases = [(1, -0.10), (2, 0.10)] if two_s == 2 else [(2, 0.0)]
    for g, energy in cases:
        assert bulk[..., g - 1].max() < energy < bulk[..., g].min()
        print(f"{name}: gap {g} on loop = {bulk[..., g - 1].max():.3f}"
              f" to {bulk[..., g].min():.3f} eV")
    jumps, degrees = surface_flow(spin, [e for _, e in cases], False)
    for column, (g, energy) in enumerate(cases):
        steps = jumps[:, column]
        assert steps.sum() * unit_flow == charges[g - 1]
        where = np.repeat(degrees, np.abs(steps))
        print(f"{name}: gap {g} at {energy:.2f} eV: net arcs = "
              f"{abs(int(steps.sum()))}, crossings = {len(where)}")
        print("   crossing angles from +qz (bin centers) = "
              + ", ".join(f"{x:.0f}" for x in where) + " degrees")

    if two_s == 3:
        # At loop angle zero the two upper bands overlap in projection.
        inner_top = bulk[0, :, 2].max()
        outer_bottom = bulk[0, :, 3].min()
        direct = (bulk[..., 3] - bulk[..., 2]).min()
        assert direct > 0 and inner_top > outer_bottom
        print(f"{name}: smallest direct upper gap = {direct:.3f} eV")
        print(f"{name}: top of band 3 at angle 0 = {inner_top:.3f} eV")
        print(f"{name}: bottom of band 4 at angle 0 = "
              f"{outer_bottom:.3f} eV")

print("verified")
```

It prints:

```
hbar*v = 1.20 eV angstrom
hbar*v converted = 0.08334 hartree bohr
lattice constant a = 4.0 angstrom
hopping t = 0.30 eV
loop radius = 0.20 1/angstrom
slab thickness = 24 layers; loop points = 300
spin 1/2: net surface modes = 1
spin 1: energies on loop-radius sphere = -0.24, 0.00, 0.24 eV
spin 1: radial curvature, lowest band first = 25.00, 0.00, -25.00 angstrom^2
spin 1: Chern numbers, lowest band first = [2, 0, -2]
spin 1: Chern numbers at partner node = [-2, 0, 2]
spin 1: gap charges on torus, lowest gap first = [2, 2]
spin 1: net surface modes, flattened bands = [2, 2]
spin 1: all crossings, flattened bands = [2, 2]
spin 1: gap 1 on loop = -0.196 to -0.000 eV
spin 1: gap 2 on loop = 0.000 to 0.196 eV
spin 1: gap 1 at -0.10 eV: net arcs = 2, crossings = 2
   crossing angles from +qz (bin centers) = 155, 233 degrees
spin 1: gap 2 at 0.10 eV: net arcs = 2, crossings = 2
   crossing angles from +qz (bin centers) = 127, 205 degrees
spin 3/2: energies on loop-radius sphere = -0.36, -0.12, 0.12, 0.36 eV
spin 3/2: radial curvature, lowest band first = 37.50, 12.50, -12.50, -37.50 angstrom^2
spin 3/2: Chern numbers, lowest band first = [3, 1, -1, -3]
spin 3/2: Chern numbers at partner node = [-3, -1, 1, 3]
spin 3/2: gap charges on torus, lowest gap first = [3, 4, 3]
spin 3/2: net surface modes, flattened bands = [3, 4, 3]
spin 3/2: all crossings, flattened bands = [3, 4, 3]
spin 3/2: gap 2 on loop = -0.098 to 0.098 eV
spin 3/2: gap 2 at 0.00 eV: net arcs = 4, crossings = 4
   crossing angles from +qz (bin centers) = 119, 180, 180, 242 degrees
spin 3/2: smallest direct upper gap = 0.196 eV
spin 3/2: top of band 3 at angle 0 = 0.408 eV
spin 3/2: bottom of band 4 at angle 0 = 0.323 eV
verified
```
